# Finite-basis optimized effective potentials are not unique: the beryllium atom: verification in Python

```python
"""
Exchange-only optimized effective potential (xOEP) of the Be atom.
Result under test: in a finite orbital basis with linearly independent products,
infinitely many local potentials reproduce the Hartree-Fock (HF) determinant, so
xOEP returns the HF energy; in a refined orbital space a positive gap remains.
Rydberg units: kinetic -Laplacian, nucleus -2Z/r, electron repulsion 2/r12.
D: density matrix (trace 4), J: Hartree matrix, X: signed exchange matrix,
reference exchange potential: -v_Hartree/4 (matrix -J/4).
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh
from scipy.constants import physical_constants
from numpy.polynomial.legendre import Legendre
from pyscf import gto, scf

Z, NOCC = 4, 2
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
mp.mp.dps = 60


def density(F):
    C = eigh(F)[1][:, :NOCC]
    return 2 * C @ C.T


def energy(h, jk, D):
    J, X = jk(D)
    return 0.5 * np.sum(D * (2 * h + J + X))


def hartree_fock(h, jk):
    D = density(h)
    for _ in range(200):
        J, X = jk(D)
        new = density(h + J + X)
        change = np.max(abs(new - D))
        D = 0.5 * (D + new)
    assert change < 1e-7, change
    return new, energy(h, jk, new)


def gaussian_atom(a):
    """s Gaussians at the nucleus, symmetrically orthonormalized."""
    norm = (2 * a / np.pi) ** 0.75
    nn = np.outer(norm, norm)
    p = a[:, None] + a[None, :]
    S = nn * (np.pi / p) ** 1.5
    h = S * 6 * np.outer(a, a) / p - 2 * Z * nn * 2 * np.pi / p
    P, Q = p[:, :, None, None], p[None, None, :, :]
    g = 4 * np.pi ** 2.5 / (P * Q * np.sqrt(P + Q))
    g = g * nn[:, :, None, None] * nn[None, None, :, :]
    s, U = eigh(S)
    T = (U / np.sqrt(s)) @ U.T
    g = np.einsum('ijkl,ia,jb,kc,ld->abcd', g, T, T, T, T, optimize=True)

    def jk(D):
        return (np.einsum('ijkl,kl->ij', g, D),
                -0.5 * np.einsum('ikjl,kl->ij', g, D))

    def aux(gammas):
        return np.array([T @ (nn * (np.pi / (p + q)) ** 1.5) @ T
                         for q in gammas])
    return T @ h @ T, jk, T, aux


def mesh_atom(M, R=15.0):
    """Radial Gauss-Lobatto mesh basis on (0,R); local potentials are diagonal."""
    n = M + 1
    Pn = Legendre.basis(n)
    inner = np.sort(np.real(Pn.deriv().roots()))
    x = np.concatenate(([-1.0], inner, [1.0]))
    L = Pn(x)
    w = 2 / (n * (n + 1) * L ** 2) * R / 2
    dx = x[:, None] - x[None, :] + np.eye(n + 1)
    d = L[:, None] / L[None, :] / dx
    np.fill_diagonal(d, 0.0)
    d[0, 0], d[-1, -1] = -n * (n + 1) / 4, n * (n + 1) / 4
    d *= 2 / R
    kin = (d.T * w) @ d
    r, w = (x[1:-1] + 1) * R / 2, w[1:-1]
    kin = kin[1:-1, 1:-1] / np.sqrt(np.outer(w, w))
    q = r * np.sqrt(w)
    W = 2 * (np.linalg.inv(kin) / np.outer(q, q) + 1 / R)
    W = 0.5 * (W + W.T)

    def jk(D):
        return np.diag(W @ np.diag(D)), -0.5 * W * D
    A = np.zeros((M, M, M))
    k = np.arange(M)
    A[k, k, k] = 1.0
    return kin - np.diag(2 * Z / r), jk, r, A


def xoep(h, jk, A, D):
    """Iterate the xOEP equation; returns Kohn-Sham matrix, D and energy.

    The response of J is left out, so for a restricted auxiliary set A the
    solution is only approximately the energy minimum.
    """
    J, X = jk(D)
    F = h + 0.75 * J
    for _ in range(100):
        e, C = eigh(F)
        occ, vir = C[:, :NOCC], C[:, NOCC:]
        D = 2 * occ @ occ.T
        J, X = jk(D)
        weight = 1 / np.sqrt(e[None, NOCC:] - e[:NOCC, None])
        rows = np.array([(occ.T @ a @ vir) * weight for a in A])
        rhs = (occ.T @ (X + J / 4) @ vir) * weight
        c = np.linalg.lstsq(rows.reshape(len(A), -1).T, rhs.ravel(),
                            rcond=1e-6)[0]
        F = 0.5 * F + 0.5 * (h + 0.75 * J + np.tensordot(c, A, 1))
    D = density(F)
    return F, D, energy(h, jk, D)


# ---------- small Gaussian basis: HF, checked against pyscf ----------
alpha = np.array([0.08, 0.4, 2.0, 10.0, 50.0])
m = len(alpha)
h, jk, T, aux = gaussian_atom(alpha)
D_hf, E_hf = hartree_fock(h, jk)
mol = gto.M(atom='Be 0 0 0', basis={'Be': [[0, [float(a), 1.0]] for a in alpha]},
            verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
E_pyscf = 2 * mf.kernel()
assert abs(E_hf - E_pyscf) < 1e-7
print("Be, small basis exponents (1/bohr^2):", *alpha)
print(f"HF energy, small basis: {E_hf:.8f} Ry; pyscf: {E_pyscf:.8f} Ry")

# ---------- small auxiliary sets: energy stays above HF ----------
gam6 = np.array([1.6, 0.4, 6.4, 0.1, 25.6, 102.4])
print("auxiliary exponents in order of use (1/bohr^2):", *gam6)
previous = np.inf
for n in (1, 2, 3):
    E_n = xoep(h, jk, aux(gam6[:n]), D_hf)[2]
    assert E_hf - 1e-9 < E_n < previous + 1e-9
    previous = E_n
    print(f"xOEP minus HF, auxiliary functions {n}: {1e3*(E_n-E_hf):.6f} mRy")

# ---------- match only the occupied-virtual block: level order matters ----------
J, X = jk(D_hf)
C = eigh(h + J + X)[1]
occ, vir = C[:, :NOCC], C[:, NOCC:]
A6 = aux(gam6)
rows = np.array([(occ.T @ a @ vir).ravel() for a in A6]).T
c6 = np.linalg.solve(rows, (occ.T @ (X + J / 4) @ vir).ravel())
F6 = h + 0.75 * J + np.tensordot(c6, A6, 1)
top_occ = eigh(occ.T @ F6 @ occ)[0][-1]
low_vir = eigh(vir.T @ F6 @ vir)[0][0]
E6 = energy(h, jk, density(F6))
assert (abs(E6 - E_hf) < 1e-7) == (top_occ < low_vir)
print(f"block match, {len(gam6)} functions: highest HF-occupied level "
      f"{top_occ:.5f} Ry, lowest other level {low_vir:.5f} Ry")
print(f"  energy of its lowest two orbitals minus HF: {1e3*(E6-E_hf):.6f} mRy")

# ---------- match the full exchange matrix, in high precision ----------
al = [mp.mpf(float(a)) for a in alpha]
nm = [(2 * a / mp.pi) ** mp.mpf('0.75') for a in al]
D_ao = T @ D_hf @ T
D_ao = 0.5 * (D_ao + D_ao.T)
Dm = [[mp.mpf(float(D_ao[i, j])) for j in range(m)] for i in range(m)]


def repulsion(i, j, k, l):
    p, q = al[i] + al[j], al[k] + al[l]
    return (nm[i] * nm[j] * nm[k] * nm[l] * 4 * mp.pi ** mp.mpf('2.5')
            / (p * q * mp.sqrt(p + q)))


pairs = [(i, j) for i in range(m) for j in range(i + 1)]
sums = [al[i] + al[j] for i, j in pairs]
npair = len(pairs)
target = mp.matrix(npair, 1)
for row, (i, j) in enumerate(pairs):
    target[row] = mp.fsum(
        Dm[k][l] * (repulsion(i, j, k, l) / 4 - repulsion(i, k, j, l) / 2)
        for k in range(m) for l in range(m))


def fit(gammas):
    B = mp.matrix(npair, npair)
    for row, (i, j) in enumerate(pairs):
        for col, q in enumerate(gammas):
            B[row, col] = nm[i] * nm[j] * (mp.pi / (sums[row] + q)) ** 1.5
    return mp.lu_solve(B, target)


def hartree_potential(r):
    total = mp.mpf(0)
    for (i, j), p in zip(pairs, sums):
        f = 1 if i == j else 2
        total += (f * Dm[i][j] * nm[i] * nm[j] * (mp.pi / p) ** 1.5
                  * 2 * mp.erf(mp.sqrt(p) * r) / r)
    return total


def correction(c, gammas, r):
    return mp.fsum(c[k] * mp.exp(-q * r * r) for k, q in enumerate(gammas))


gamA = sums
gamB = [mp.mpf('0.1') * mp.mpf(2000) ** (mp.mpf(k) / (npair - 1))
        for k in range(npair)]
cA, cB = fit(gamA), fit(gamB)

step = mp.mpf('0.06')
radii = [mp.exp(-20 + step * k) for k in range(392)]
vH = [hartree_potential(r) for r in radii]
measure = [step * 4 * mp.pi * r ** 3 for r in radii]
prods = [[nm[i] * nm[j] * mp.exp(-s * r * r) for r in radii]
         for (i, j), s in zip(pairs, sums)]
print(f"orbital products: {npair}; occupied-virtual pairs: {NOCC*(m-NOCC)}")
print(f"set A exponents: the product exponents; set B: {npair} in geometric "
      f"steps, {float(gamB[0]):.4g} to {float(gamB[-1]):.4g} 1/bohr^2")
corr, norms = {}, {}
for name, c, gs in (("A", cA, gamA), ("B", cB, gamB)):
    u = [correction(c, gs, r) for r in radii]
    vx = [a - b / 4 for a, b in zip(u, vH)]
    V = np.zeros((m, m))
    for (i, j), pr in zip(pairs, prods):
        V[i, j] = V[j, i] = float(mp.fsum(a * b * g for a, b, g
                                          in zip(vx, pr, measure)))
    D_loc = density(h + J + T @ V @ T)
    E_loc = energy(h, jk, D_loc)
    dD = np.max(abs(D_loc - D_hf))
    assert abs(E_loc - E_hf) < 1e-8 and dD < 1e-6
    corr[name] = u
    norms[name] = mp.sqrt(mp.fsum(a * a * g for a, g in zip(u, measure)))
    seen = [float(a) for a, r in zip(vx, radii) if 0.01 < r < 10]
    print(f"potential {name}: energy {E_loc:.8f} Ry, minus HF "
          f"{E_loc-E_hf:.1e} Ry, density-matrix change {dD:.1e}")
    print(f"  v_x from {min(seen):.4g} to {max(seen):.4g} Ry for 0.01<r<10 bohr")
    print(f"  L2 norm of correction: {float(norms[name]):.5g} Ry bohr^1.5")
assert norms["A"] < norms["B"]
diff = [a - b for a, b in zip(corr["A"], corr["B"])]
changes = sum(1 for a, b in zip(diff[:-1], diff[1:]) if a * b < 0)
assert changes >= npair
print(f"sign changes of v_A - v_B: {changes} (lower bound {npair})")

# ---------- refined orbital space: full potential freedom, gap survives ----------
gaps = []
for M in (40, 48):
    hm, jkm, r, Am = mesh_atom(M)
    Dm_hf, Em_hf = hartree_fock(hm, jkm)
    Fm, Dm_oep, Em_oep = xoep(hm, jkm, Am, Dm_hf)
    gaps.append(Em_oep - Em_hf)
    print(f"mesh {M}: HF {Em_hf:.7f} Ry, xOEP {Em_oep:.7f} Ry, "
          f"gap {1e3*gaps[-1]:.4f} mRy")
    print(f"  potential values {M}, occupied-virtual conditions {NOCC*(M-NOCC)}")
assert gaps[1] > 1e-4 and abs(gaps[1] - gaps[0]) < 2e-5
print(f"mesh gap in eV: {gaps[1]*RY_EV:.5f} eV")
for centre in (0.3, 1.0, 2.5):
    bump = np.diag(0.05 * np.exp(-((r - centre) / 0.5) ** 2))
    rise = [energy(hm, jkm, density(Fm + s * bump)) - Em_oep for s in (1, -1)]
    assert min(rise) > 0
    print(f"energy rise for +/-0.05 Ry bump at {centre} bohr: "
          f"{1e6*rise[0]:.3f}, {1e6*rise[1]:.3f} microRy")

# ---------- small-basis potentials sampled at the mesh points ----------
# the mesh is too coarse to resolve A and B: their energies here show that both
# fail outside the small basis, but the values are specific to this mesh
Jm, Xm = jkm(Dm_oep)
vx_mesh = np.diag(Fm - hm - Jm).copy()
homo = eigh(Fm)[1][:, NOCC - 1]
vx_mesh -= homo @ (np.diag(vx_mesh) - Xm) @ homo
beyond_ref = vx_mesh + np.diag(Jm) / 4
rm = [mp.mpf(float(x)) for x in r]
vHm = np.array([float(hartree_potential(x)) for x in rm])
vxA = np.array([float(correction(cA, gamA, x)) for x in rm]) - vHm / 4
vxB = np.array([float(correction(cB, gamB, x)) for x in rm]) - vHm / 4
for name, v in (("A", vxA), ("B", vxB)):
    E_art = energy(hm, jkm, density(hm + np.diag(vHm + v)))
    assert E_art > Em_oep
    print(f"potential {name} used in the mesh: energy minus mesh HF "
          f"{E_art-Em_hf:.5f} Ry")
print("r (bohr); v_x (Ry): mesh xOEP, its part beyond -v_H/4, pot. A, pot. B")
for want in (0.1, 0.3, 0.6, 1.0, 1.5, 2.0, 4.0):
    k = int(np.argmin(abs(r - want)))
    print(f"  {r[k]:.4f} {vx_mesh[k]:9.4f} {beyond_ref[k]:9.4f} "
          f"{vxA[k]:12.5g} {vxB[k]:12.5g}")

# ---------- remedy: balance of orbital basis and auxiliary set ----------
aux_sets = {n: 0.1 * float(q) ** np.arange(n) for q, n in ((4, 6), (2, 11))}
E_mesh = {}
for n, gam in aux_sets.items():
    A_mesh = np.array([np.diag(np.exp(-q * r ** 2)) for q in gam])
    E_mesh[n] = xoep(hm, jkm, A_mesh, Dm_hf)[2]
    # a restricted potential cannot beat the free one (up to mesh convergence)
    assert E_mesh[n] > Em_oep - 2e-5
    print(f"mesh, {n} auxiliary functions 0.1*{gam[1]/gam[0]:.0f}^k: xOEP "
          f"{E_mesh[n]:.7f} Ry, minus HF {1e3*(E_mesh[n]-Em_hf):.4f} mRy")
assert E_mesh[11] < E_mesh[6]
E_gauss, gap_error = {}, {}
for ratio, size in ((2.5, 16), (2.0, 21)):
    hb, jkb, Tb, auxb = gaussian_atom(0.03 * ratio ** np.arange(size))
    Db, Eb = hartree_fock(hb, jkb)
    assert abs(Eb - Em_hf) < 1e-4
    print(f"{size} Gaussians (0.03*{ratio}^k): HF {Eb:.7f} Ry, "
          f"occupied-virtual pairs {NOCC*(size-NOCC)}")
    for n, gam in aux_sets.items():
        E = xoep(hb, jkb, auxb(gam), Db)[2]
        E_gauss[size, n] = E
        gap_error[size, n] = (E - Eb) - (E_mesh[n] - Em_hf)
        print(f"  {n} auxiliary functions: xOEP {E:.7f} Ry, minus HF "
              f"{1e3*(E-Eb):.4f} mRy; gap minus mesh gap "
              f"{1e3*gap_error[size, n]:.4f} mRy")
    # the larger auxiliary set contains the smaller one: a lower energy is
    # expected, though not guaranteed, as xoep is only approximately a minimization
    assert E_gauss[size, 11] < E_gauss[size, 6]
    assert abs((E_gauss[size, 11] - Eb) - gaps[1]) < 0.3 * gaps[1]
# onset of the collapse: the coarser orbital basis undercuts the refined xOEP
assert E_gauss[16, 11] < E_mesh[11]
# refining the orbitals at a fixed auxiliary set reduces it
assert abs(gap_error[21, 11]) < abs(gap_error[16, 11])
assert max(abs(gap_error[21, n]) for n in aux_sets) < 1e-4
print("all good")
```

Output:

```
Be, small basis exponents (1/bohr^2): 0.08 0.4 2.0 10.0 50.0
HF energy, small basis: -28.88838072 Ry; pyscf: -28.88838072 Ry
auxiliary exponents in order of use (1/bohr^2): 1.6 0.4 6.4 0.1 25.6 102.4
xOEP minus HF, auxiliary functions 1: 48.258669 mRy
xOEP minus HF, auxiliary functions 2: 4.791953 mRy
xOEP minus HF, auxiliary functions 3: 1.837171 mRy
block match, 6 functions: highest HF-occupied level -7.70995 Ry, lowest other level -4.85791 Ry
  energy of its lowest two orbitals minus HF: 0.000000 mRy
orbital products: 15; occupied-virtual pairs: 6
set A exponents: the product exponents; set B: 15 in geometric steps, 0.1 to 200 1/bohr^2
potential A: energy -28.88838072 Ry, minus HF 3.6e-15 Ry, density-matrix change 1.3e-15
  v_x from -5.1e+06 to 2.198e+07 Ry for 0.01<r<10 bohr
  L2 norm of correction: 9.8709e+05 Ry bohr^1.5
potential B: energy -28.88838072 Ry, minus HF 3.6e-15 Ry, density-matrix change 1.3e-15
  v_x from -6.445e+06 to 2.613e+07 Ry for 0.01<r<10 bohr
  L2 norm of correction: 2.2652e+08 Ry bohr^1.5
sign changes of v_A - v_B: 16 (lower bound 15)
mesh 40: HF -29.1460460 Ry, xOEP -29.1448565 Ry, gap 1.1895 mRy
  potential values 40, occupied-virtual conditions 76
mesh 48: HF -29.1460460 Ry, xOEP -29.1448652 Ry, gap 1.1808 mRy
  potential values 48, occupied-virtual conditions 92
mesh gap in eV: 0.01607 eV
energy rise for +/-0.05 Ry bump at 0.3 bohr: 33.130, 32.959 microRy
energy rise for +/-0.05 Ry bump at 1.0 bohr: 190.179, 194.379 microRy
energy rise for +/-0.05 Ry bump at 2.5 bohr: 252.957, 242.718 microRy
potential A used in the mesh: energy minus mesh HF 1479.96563 Ry
potential B used in the mesh: energy minus mesh HF 1336.54926 Ry
r (bohr); v_x (Ry): mesh xOEP, its part beyond -v_H/4, pot. A, pot. B
  0.0752   -5.9494   -1.9018  -4.5041e+06  -5.2912e+06
  0.2701   -4.1968   -1.0357   1.4504e+06   8.0282e+05
  0.5813   -2.1046   -0.0032  -5.6435e+05  -2.5406e+05
  1.0038   -0.6467    0.7961        46971  -6.5527e+05
  1.5309   -0.8695    0.2089       -31734       -83480
  2.1540   -0.7592    0.0832      -407.34   1.7968e+06
  4.0628   -0.4830    0.0046       3907.8   1.1429e+06
mesh, 6 auxiliary functions 0.1*4^k: xOEP -29.1438838 Ry, minus HF 2.1621 mRy
mesh, 11 auxiliary functions 0.1*2^k: xOEP -29.1448536 Ry, minus HF 1.1924 mRy
16 Gaussians (0.03*2.5^k): HF -29.1459861 Ry, occupied-virtual pairs 28
  6 auxiliary functions: xOEP -29.1438479 Ry, minus HF 2.1382 mRy; gap minus mesh gap -0.0239 mRy
  11 auxiliary functions: xOEP -29.1448981 Ry, minus HF 1.0879 mRy; gap minus mesh gap -0.1045 mRy
21 Gaussians (0.03*2.0^k): HF -29.1460345 Ry, occupied-virtual pairs 38
  6 auxiliary functions: xOEP -29.1438826 Ry, minus HF 2.1519 mRy; gap minus mesh gap -0.0103 mRy
  11 auxiliary functions: xOEP -29.1448605 Ry, minus HF 1.1739 mRy; gap minus mesh gap -0.0185 mRy
all good
```
